# Why neutral dangling bonds can become empty and doubly filled pairs: a numerical check

```python
"""
Result under test: two singly occupied dangling bonds turn into one empty and
one doubly filled bond at the relaxed energy cost U_eff = U - lam**2/K.
Energy of one bond with n electrons and lattice coordinate x:
    E(n,x) = eps*n + U*[n==2] - lam*x*(n-1) + K*x**2/2
U: bare repulsion (eV); lam: linear coupling (eV/nm); K: stiffness (eV/nm^2);
x: displacement from the relaxed singly occupied geometry (nm);
W = lam**2/K: total relaxation energy of the charged pair (eV).
The example uses rough model values for a group-IV semiconductor surface.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar, brentq

KB = const.k / const.e  # eV/K


def site_energy(n, x, U, lam, K, eps=0.0, origin=1):
    return eps*n + U*(n == 2) - lam*x*(n-origin) + 0.5*K*x*x


def relaxed(n, U, lam, K, eps=0.0, origin=1):
    result = minimize_scalar(
        lambda x: site_energy(n, x, U, lam, K, eps, origin),
        bounds=(-0.5, 0.5), method="bounded", options={"xatol": 1e-10})
    return result.fun, result.x


def reaction_energy(U, lam, K, eps=0.0, origin=1):
    e = [relaxed(n, U, lam, K, eps, origin)[0] for n in range(3)]
    return e[0] + e[2] - 2*e[1]


# Relaxed reaction energy for varied parameters and both coupling origins.
rng = np.random.default_rng(4)
for _ in range(12):
    u_r, lam_r = rng.uniform(0.1, 1.5), rng.uniform(5, 30)
    k_r, eps_r = rng.uniform(300, 900), rng.uniform(-1, 1)
    for origin in (0, 1):
        numerical = reaction_energy(u_r, lam_r, k_r, eps_r, origin)
        assert abs(numerical - (u_r - lam_r**2/k_r)) < 1e-8

# Example inputs and energy balance.
U, lam, K = 0.5, 20.0, 500.0
W = lam**2/K
Ueff = U - W
e_empty, x_empty = relaxed(0, U, lam, K)
e_single, x_single = relaxed(1, U, lam, K)
e_filled, x_filled = relaxed(2, U, lam, K)
assert abs(x_filled - lam/K) < 1e-7
assert abs(x_empty + lam/K) < 1e-7
vertical = (site_energy(2, x_single, U, lam, K)
            + site_energy(0, x_single, U, lam, K)
            - 2*site_energy(1, x_single, U, lam, K))
assert abs(vertical - U) < 1e-8
pair_energy = e_empty + e_filled - 2*e_single
assert abs(pair_energy - Ueff) < 1e-8


# Range of Fermi energies in which the singly occupied bond is lowest.
def neutral_window(coupling):
    mu = np.linspace(-1.5, 1.5, 30001)
    energies = np.array([relaxed(n, U, coupling, K)[0] - n*mu
                         for n in range(3)])
    stable = energies[1] < np.minimum(energies[0], energies[2]) - 1e-9
    return stable.sum()*(mu[1]-mu[0])


weak_lam = 10.0
weak_Ueff = U - weak_lam**2/K
window_strong = neutral_window(lam)
window_weak = neutral_window(weak_lam)
assert window_strong == 0
assert abs(window_weak - weak_Ueff) < 3e-4  # finite Fermi-energy grid
level_plus_zero = e_single - e_empty
level_zero_minus = e_filled - e_single
assert abs(level_plus_zero - W/2) < 1e-8
assert abs(level_zero_minus - (U-W/2)) < 1e-8

# Lowest crossing of neutral and charged surfaces in two coordinates.
axis = np.linspace(-0.05, 0.05, 1001)
x1, x2 = np.meshgrid(axis, axis, indexing="ij")
neutral_surface = (site_energy(1, x1, U, lam, K)
                   + site_energy(1, x2, U, lam, K))
charged_surface = (site_energy(2, x1, U, lam, K)
                   + site_energy(0, x2, U, lam, K))
barrier = np.maximum(neutral_surface, charged_surface).min()
assert abs(barrier - U**2/(4*W)) < 1e-6

# Quantum lattice: diagonalize the oscillator for each occupation.
mass = 30*const.atomic_mass
omega = np.sqrt(K*const.e/1e-18/mass)
quantum = const.hbar*omega/const.e
x_zero = np.sqrt(const.hbar/(2*mass*omega))*1e9
size = 180
ladder = np.diag(np.sqrt(np.arange(1, size)), 1)
position = x_zero*(ladder + ladder.T)
oscillator = np.diag(quantum*(np.arange(size)+0.5))
spectra = [np.linalg.eigvalsh(oscillator - lam*(n-1)*position) + U*(n == 2)
           for n in range(3)]
quantum_Ueff = spectra[0][0] + spectra[2][0] - 2*spectra[1][0]
assert abs(quantum_Ueff - Ueff) < 1e-8


def quantum_populations(T):
    mu = U/2
    weights = np.array([(1, 2, 1)[n]*np.exp(-(spectra[n]-n*mu)/(KB*T)).sum()
                        for n in range(3)])
    return weights/weights.sum()


T_room, T_growth = 300.0, 900.0
fractions = {}
for T in (T_room, T_growth):
    p = quantum_populations(T)
    fractions[T] = p[1]
    assert abs(p[1] - 1/(1+np.exp(-Ueff/(2*KB*T)))) < 1e-6
    mass_action = p[0]*p[2]/p[1]**2
    assert abs(mass_action/(0.25*np.exp(-Ueff/(KB*T))) - 1) < 1e-5


# Two electrons of opposite spin on two bonds, with hopping.
def two_site_energy(y, hopping):
    one = np.array([[-lam*y, -hopping], [-hopping, lam*y]])
    two = np.kron(one, np.eye(2)) + np.kron(np.eye(2), one)
    two += np.diag([U, 0, 0, U])
    return np.linalg.eigvalsh(two)[0] + K*y*y


def hopping_reaction(hopping):
    charged = minimize_scalar(lambda y: two_site_energy(y, hopping),
                              bounds=(0.6*lam/K, 1.3*lam/K),
                              method="bounded", options={"xatol": 1e-10})
    return charged.fun - two_site_energy(0.0, hopping)


t_test = 0.02
t_formula = Ueff + 4*t_test**2/U - 2*t_test**2/(2*W-U)
assert abs(hopping_reaction(t_test) - t_formula) < 5e-5  # fourth order in t
t_adjacent = 0.1
adjacent_reaction = hopping_reaction(t_adjacent)

# Sizes of effects left out of the independent-bond model.
bond_density = 1e13  # cm^-2
spacing = 1e7/np.sqrt(bond_density)  # nm
eps_bulk, gap, adjacent_distance = 12.0, 1.0, 0.4
eps_surface = (eps_bulk+1)/2
attraction = const.e/(4*np.pi*const.epsilon_0*eps_surface*spacing*1e-9)
decay = np.sqrt(2*const.m_e*(gap/2)*const.e)/const.hbar*1e-9
t_distant = t_adjacent*np.exp(-decay*(spacing-adjacent_distance))

stiffening = 1.2
stiff_Ueff = (relaxed(0, U, lam, stiffening*K)[0]
              + relaxed(2, U, lam, stiffening*K)[0] - 2*e_single)


def vibrational_free_energy(energy, T):
    return energy/2 + KB*T*np.log(-np.expm1(-energy/(KB*T)))


vibration_cost = 2*(vibrational_free_energy(quantum*np.sqrt(stiffening),
                                             T_growth)
                    - vibrational_free_energy(quantum, T_growth))
quartic_fraction = 0.2
quartic = minimize_scalar(
    lambda x: (-lam*x + 0.5*K*x*x
               * (1+quartic_fraction*(x/(lam/K))**2)),
    bounds=(0, 0.1), method="bounded", options={"xatol": 1e-10})
quartic_Ueff = U + 2*quartic.fun

film_nm = 100.0
band_states = 2*(2*np.pi*const.m_e*const.k*T_growth/const.h**2)**1.5
carrier_density = band_states*np.exp(-gap/(2*KB*T_growth))*1e-6
carriers_per_bond = carrier_density*film_nm*1e-7/bond_density


# Fermi shift needed to hold a given net number of extra electrons per bond.
def fermi_shift(extra, effective_repulsion, T):
    def excess(shift):
        energies = np.array([0.0, effective_repulsion/2, 0.0])
        # At balance, the singly occupied level lies -U_eff/2 from the others.
        energies[1] *= -1
        weights = np.array([1, 2, 1])*np.exp(
            -(energies-np.array([-1, 0, 1])*shift)/(KB*T))
        return (weights[2]-weights[0])/weights.sum() - extra
    return brentq(excess, 0, 0.5)


extra_charge = 0.1
shift_negative = fermi_shift(extra_charge, Ueff, T_room)
shift_positive = fermi_shift(extra_charge, -Ueff, T_room)
assert shift_negative < shift_positive


def show(label, value, unit, form=".3f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Bare repulsion U", U, "eV")
show("Linear coupling lambda", lam, "eV/nm", ".1f")
show("Stiffness K", K, "eV/nm^2", ".0f")
show("Displacement of filled bond", x_filled, "nm")
show("Displacement of empty bond", x_empty, "nm")
show("Frozen-lattice transfer cost", vertical, "eV")
show("Relaxation gain per charged bond", -e_empty, "eV")
show("Relaxation gain of charged pair W", W, "eV")
show("Effective repulsion U_eff", pair_energy, "eV")
show("Level (+/0) relative to epsilon", level_plus_zero, "eV")
show("Level (0/-) relative to epsilon", level_zero_minus, "eV")
show("Neutral stability window", window_strong, "eV")
show("Weaker coupling for comparison", weak_lam, "eV/nm", ".1f")
show("U_eff at weaker coupling", weak_Ueff, "eV")
show("Neutral window at weaker coupling", window_weak, "eV")
show("Barrier from neutral pair, independent bonds", barrier, "eV")
show("Barrier from charged pair, independent bonds", barrier-pair_energy, "eV")
show("Model oscillator mass", mass/const.atomic_mass, "u", ".1f")
show("Vibrational quantum", 1000*quantum, "meV", ".1f")
show("U_eff with quantum lattice", quantum_Ueff, "eV")
show("Room temperature", T_room, "K", ".0f")
show("Neutral fraction at room temperature, independent bonds", fractions[T_room], "(fraction)", ".5f")
show("Growth temperature", T_growth, "K", ".0f")
show("Neutral fraction at growth temperature, independent bonds", fractions[T_growth], "(fraction)")
show("Bond density", bond_density, "cm^-2", ".1e")
show("Square-lattice bond spacing", spacing, "nm", ".2f")
show("Rough bulk dielectric constant", eps_bulk, "(ratio)", ".1f")
show("Surface-average dielectric constant", eps_surface, "(ratio)", ".1f")
show("Charged-pair attraction at square-lattice spacing", attraction, "eV")
show("Rough band gap", gap, "eV", ".1f")
show("Assumed adjacent distance", adjacent_distance, "nm", ".1f")
show("Assumed adjacent hopping", t_adjacent, "eV")
show("Reaction energy with adjacent hopping, without charge attraction", adjacent_reaction, "eV")
show("Estimated hopping at square-lattice spacing, free-electron mass", t_distant, "eV", ".1e")
show("Charged/neutral stiffness ratio in test", stiffening, "(ratio)", ".2f")
show("U_eff with stiffer charged bonds", stiff_Ueff, "eV")
show("Added vibrational free energy at growth", vibration_cost, "eV")
show("Stiffness ratio that removes negative U_eff, without vibrations", W/U, "(ratio)", ".2f")
show("Quartic/harmonic energy at lambda/K", quartic_fraction, "(ratio)", ".2f")
show("U_eff with quartic hardening", quartic_Ueff, "eV")
show("Film thickness for carrier estimate", film_nm, "nm", ".0f")
show("Intrinsic carrier density at growth", carrier_density, "cm^-3", ".2e")
show("Intrinsic electrons per bond at growth", carriers_per_bond, "(ratio)")
show("Imposed extra electrons per bond", extra_charge, "(ratio)", ".2f")
show("Fermi shift at 300 K, negative U_eff, independent bonds", 1000*shift_negative, "meV", ".2f")
show("Fermi shift at 300 K, equal positive U_eff, independent bonds", 1000*shift_positive, "meV", ".1f")
print("OK")
```

Running it gives:

```
Bare repulsion U: 0.500 eV
Linear coupling lambda: 20.0 eV/nm
Stiffness K: 500 eV/nm^2
Displacement of filled bond: 0.040 nm
Displacement of empty bond: -0.040 nm
Frozen-lattice transfer cost: 0.500 eV
Relaxation gain per charged bond: 0.400 eV
Relaxation gain of charged pair W: 0.800 eV
Effective repulsion U_eff: -0.300 eV
Level (+/0) relative to epsilon: 0.400 eV
Level (0/-) relative to epsilon: 0.100 eV
Neutral stability window: 0.000 eV
Weaker coupling for comparison: 10.0 eV/nm
U_eff at weaker coupling: 0.300 eV
Neutral window at weaker coupling: 0.300 eV
Barrier from neutral pair, independent bonds: 0.078 eV
Barrier from charged pair, independent bonds: 0.378 eV
Model oscillator mass: 30.0 u
Vibrational quantum: 26.4 meV
U_eff with quantum lattice: -0.300 eV
Room temperature: 300 K
Neutral fraction at room temperature, independent bonds: 0.00301 (fraction)
Growth temperature: 900 K
Neutral fraction at growth temperature, independent bonds: 0.126 (fraction)
Bond density: 1.0e+13 cm^-2
Square-lattice bond spacing: 3.16 nm
Rough bulk dielectric constant: 12.0 (ratio)
Surface-average dielectric constant: 6.5 (ratio)
Charged-pair attraction at square-lattice spacing: 0.070 eV
Rough band gap: 1.0 eV
Assumed adjacent distance: 0.4 nm
Assumed adjacent hopping: 0.100 eV
Reaction energy with adjacent hopping, without charge attraction: -0.248 eV
Estimated hopping at square-lattice spacing, free-electron mass: 4.5e-06 eV
Charged/neutral stiffness ratio in test: 1.20 (ratio)
U_eff with stiffer charged bonds: -0.167 eV
Added vibrational free energy at growth: 0.014 eV
Stiffness ratio that removes negative U_eff, without vibrations: 1.60 (ratio)
Quartic/harmonic energy at lambda/K: 0.20 (ratio)
U_eff with quartic hardening: -0.202 eV
Film thickness for carrier estimate: 100 nm
Intrinsic carrier density at growth: 2.07e+17 cm^-3
Intrinsic electrons per bond at growth: 0.207 (ratio)
Imposed extra electrons per bond: 0.10 (ratio)
Fermi shift at 300 K, negative U_eff, independent bonds: 2.60 meV
Fermi shift at 300 K, equal positive U_eff, independent bonds: 111.1 meV
OK
```
